# Optimal damping for Hartree-Fock: the closed-form step and its limits

## 1. Definitions and conventions

The one-electron basis is real, finite and orthonormal. A density is a pair \(D=(D_\alpha,D_\beta)\) of symmetric matrices with

\[
0\le D_\sigma\le 1,\qquad \mathrm{Tr}\,D_\sigma=N_\sigma ,
\]

where the inequalities refer to eigenvalues and \(N_\sigma\) is the number of electrons of spin \(\sigma\). For pairs of matrices I write

\[
\langle A,B\rangle=\sum_\sigma \mathrm{Tr}\,A_\sigma B_\sigma,\qquad \|A\|^2=\langle A,A\rangle .
\]

With \((pq|rs)\) the repulsion integrals in charge-density order, the mean field is

\[
G_\sigma(D)_{pq}=\sum_{rs}(pq|rs)(D_\alpha+D_\beta)_{rs}-\sum_{rs}(pr|sq)(D_\sigma)_{rs},
\]

the Fock matrix is \(F_\sigma(D)=h+G_\sigma(D)\), and the energy is

\[
E(D)=E_{\rm nuc}+\langle h,D\rangle+\tfrac12\langle G(D),D\rangle ,
\]

with the same \(h\) for both spins. If \(D_\sigma^2=D_\sigma\), this is the energy of a Slater determinant. For other densities the formula defines an extension, which is needed because a mixture of two projectors is usually not a projector. A mixture does keep the trace and the eigenvalue bounds: for any unit vector \(v\), \(v^TD_\sigma v\) is averaged between two numbers in \([0,1]\). The allowed set is therefore convex.

The aufbau density \(D'\) of \(F(D)\) fills the \(N_\sigma\) lowest eigenvectors of each \(F_\sigma(D)\). Plain Roothaan iteration replaces \(D\) by \(D'\). Optimal damping goes to the point of lowest energy on the segment

\[
D(\lambda)=D+\lambda\Delta,\qquad \Delta=D'-D,\qquad 0\le\lambda\le1 .
\]

## 2. Simple case: two sites

Take one electron of each spin on two sites, with

\[
h=\begin{pmatrix} b/2&-t\\-t&-b/2\end{pmatrix},\qquad (11|11)=(22|22)=U,
\]

\(t>0\), and all other repulsion integrals zero. On site \(i\), the Coulomb term is \(U(n_{i\alpha}+n_{i\beta})\) and exchange removes \(Un_{i\sigma}\). Each electron feels \(U\) times the population of the opposite spin.

First restrict the two spins to equal densities,

\[
D_\sigma=\begin{pmatrix}\tfrac12+x&y\\y&\tfrac12-x\end{pmatrix},\qquad x^2+y^2\le\tfrac14 .
\]

The bound follows from the eigenvalues \(\tfrac12\pm\sqrt{x^2+y^2}\); projectors lie on the circle. Each spin contributes \(bx-2ty\) to the one-electron energy. The repulsion is \(U[(\tfrac12+x)^2+(\tfrac12-x)^2]\), so

\[
E(x,y)=2bx-4ty+\tfrac U2+2Ux^2 .
\]

The difference of the diagonal Fock elements is \(w=b+2Ux\). Apart from a multiple of the identity,

\[
F_\sigma=M=\begin{pmatrix}w/2&-t\\-t&-w/2\end{pmatrix},
\]

with eigenvalues \(\pm R/2\), \(R=\sqrt{w^2+4t^2}\). The projector on the lower state is \(\tfrac12-M/R\), hence

\[
x'=-\frac{w}{2R},\qquad y'=\frac tR .
\]

**Why plain iteration can fail.** Since \(d(w/R)/dw=1/R-w^2/R^3=4t^2/R^3\) and \(dw/dx=2U\),

\[
\frac{dx'}{dx}=-\frac12\,\frac{4t^2}{R^3}\,2U=-\frac{4Ut^2}{(w^2+4t^2)^{3/2}} .
\]

A small error changes sign at each iteration, and grows if this slope exceeds one in magnitude. Physically, a crowded site is raised in energy, and the next diagonalization empties it too far.

Two limits check the result. For \(U=0\) the slope vanishes, and one diagonalization suffices. For \(b=0\) the symmetric solution has \(w=0\) and slope \(-U/(2t)\), so it becomes unstable for \(U>2t\).

Now take \(t=1\), \(U=8\), \(b=1\), with energies in units of \(t\). Self-consistency requires \(w=b-Uw/R\). Its root is \(w=0.2008\), with population \(1+2x=0.9001\) on site 1. The slope there is \(-3.940\). Plain iteration from the eigenvectors of \(h\) ends in a cycle with site-1 populations 1.9593 and 0.0256.

**The damped step.** Along a segment with displacements \(\delta x,\delta y\), substitution gives

\[
E(\lambda)=E(0)+\lambda\,(2w\,\delta x-4t\,\delta y)+\lambda^2\,2U\,\delta x^2 .
\]

The term linear in \(\lambda\) collects \(2b\,\delta x+4Ux\,\delta x=2w\,\delta x\). The energy is a parabola, so its minimum needs no search. From the same start, the first damped step has \(\lambda=0.2145\), and the iteration, stopped when the coefficient of \(\lambda\) falls below \(10^{-12}\) in magnitude, takes 28 steps and ends with site-1 population 0.9001, in agreement with the independently found root.

## 3. Generalization: the segment is a parabola

Two properties of \(G\) are needed. It is linear in \(D\), and it is symmetric:

\[
\langle G(A),B\rangle=\langle G(B),A\rangle .
\]

For the Coulomb part this follows from \((pq|rs)=(rs|pq)\). For exchange, start from \(\sum(pr|sq)B_{rs}A_{pq}\) and rename \(p\leftrightarrow r\), \(q\leftrightarrow s\). This gives \(\sum(rp|qs)B_{pq}A_{rs}\), and for real orbitals \((rp|qs)=(pr|sq)\).

Insert \(D+\lambda\Delta\) in the energy:

\[
\begin{aligned}
E(\lambda)=E(0)&+\lambda\left[\langle h,\Delta\rangle+\tfrac12\langle G(D),\Delta\rangle+\tfrac12\langle G(\Delta),D\rangle\right]\\
&+\tfrac12\lambda^2\langle G(\Delta),\Delta\rangle .
\end{aligned}
\]

By symmetry the two half terms are equal. Therefore

\[
E(\lambda)=E(0)+s\lambda+c\lambda^2,
\]

\[
s=\langle F(D),\Delta\rangle,\qquad c=\tfrac12\langle G(\Delta),\Delta\rangle .
\]

No higher power has been dropped. The result rests on the linearity of the Hartree-Fock mean field; it does not extend to a density functional whose potential depends nonlinearly on \(D\).

The curvature follows from the Fock matrix at the far end. Linearity gives \(F(D')-F(D)=G(\Delta)\), so with

\[
s'=\langle F(D'),\Delta\rangle
\]

we have

\[
s'-s=\langle G(\Delta),\Delta\rangle=2c .
\]

Here \(s\) and \(s'\) are the slopes of the parabola at its two ends.

**Return to two sites.** Each spin contributes \(w\,\delta x-2t\,\delta y\) to \(s\), giving \(2w\,\delta x-4t\,\delta y\). The curvature is \(\tfrac12\cdot2\cdot U(\delta x^2+\delta x^2)=2U\delta x^2\). Both agree with Section 2.

## 4. Why the segment starts downhill

Use the eigenvectors of \(F_\sigma(D)\), with eigenvalues \(\varepsilon_p\). Let \(i\) label the states filled in \(D'_\sigma\) and \(a\) the empty ones. The diagonal elements \(n_p\) of \(D_\sigma\) in this basis lie in \([0,1]\). Since \(\sum_pn_p=N_\sigma\),

\[
\sum_a n_a=\sum_i(1-n_i)\equiv\eta_\sigma .
\]

This is the number of electrons that \(D_\sigma\) holds outside the aufbau states. It follows that

\[
\begin{aligned}
\mathrm{Tr}\,F_\sigma(D_\sigma-D'_\sigma)
&=\sum_a\varepsilon_a n_a-\sum_i\varepsilon_i(1-n_i)\\
&\ge(\min_a\varepsilon_a-\max_i\varepsilon_i)\,\eta_\sigma\ge\gamma\,\eta_\sigma ,
\end{aligned}
\]

where \(\gamma\ge0\) is the smaller of the two spin gaps. The left side, summed over spin, is \(-s\), so \(s\le0\).

The slope also controls the distance to self-consistency. Because \(D_\sigma\) has eigenvalues in \([0,1]\), \(\mathrm{Tr}\,D_\sigma^2\le N_\sigma\). Also \(\mathrm{Tr}\,D_\sigma D'_\sigma=\sum_i n_i=N_\sigma-\eta_\sigma\). Hence

\[
\|D_\sigma-D'_\sigma\|^2=\mathrm{Tr}\,D_\sigma^2+N_\sigma-2(N_\sigma-\eta_\sigma)\le2\eta_\sigma .
\]

Summing over spin and combining the two results,

\[
-s\ge\frac{\gamma}{2}\,\|\Delta\|^2 .
\]

With an open gap, \(s=0\) implies \(D=D'\): the density is self-consistent and idempotent. In the limit \(\gamma=0\) the inequality says only \(s\le0\). Degenerate frontier orbitals may then hold fractional occupations while \(s\) vanishes.

## 5. Choosing the step

The derivative along the segment is a straight line between its end values,

\[
\frac{dE}{d\lambda}=(1-\lambda)s+\lambda s' .
\]

Let \(s<0\). If \(s'\le0\), the derivative is negative for \(0\le\lambda<1\), and the minimum is at the far end. If \(s'>0\), the derivative changes from negative to positive at its zero, which lies inside the interval. Thus

\[
\lambda_{\rm opt}=
\begin{cases}
1,& s'\le0,\\[2mm]
\dfrac{s}{s-s'},& s'>0 .
\end{cases}
\]

A zero step can arise from this rule only if \(s=0\).

It is not correct to take the stationary point \(-s/(2c)\) and clip it to \([0,1]\) without looking at the curvature. For \(c>0\) this agrees with the rule. For \(c<0\) and \(s<0\) the stationary point is a maximum at negative \(\lambda\). Clipping returns 0, although the energy falls along the whole segment and the minimizer is 1. For \(c=0\) there is no stationary point, and the minimizer is again 1.

**Test on two sites with unequal spins.** Let \(\delta x_\sigma\) be the change in the site-1 population of spin \(\sigma\); site 2 changes by the opposite amount. Since each spin feels the other,

\[
c=\tfrac12\cdot2\cdot U(\delta x_\alpha\delta x_\beta+\delta x_\alpha\delta x_\beta)=2U\,\delta x_\alpha\delta x_\beta .
\]

The same result follows from the repulsion energy. With site-1 populations \(\tfrac12+x_\sigma\) it is \(U/2+2Ux_\alpha x_\beta\), and its \(\lambda^2\) term along the segment is \(2U\,\delta x_\alpha\delta x_\beta\). The curvature is therefore negative whenever the spins move in opposite directions, whether the step increases or decreases the polarization.

A start of this kind is made by diagonalizing \(h\) with an added field that shifts the energies of sites 1 and 2 by \(-2.0\) and \(+2.0\) for \(\alpha\) and by the opposite amounts for \(\beta\), and so favours site 1 for \(\alpha\) and site 2 for \(\beta\). The field is then removed. The output gives \(s=-0.167924\) and \(s'=-0.206294\), so

\[
c=\frac{-0.206294+0.167924}{2}=-0.019185,
\]

\[
-\frac{s}{2c}=\frac{0.167924}{2(-0.019185)}\approx-4.38 .
\]

Clipping would leave the energy at \(-0.0645\). The correct full step lowers it to \(-0.2516\).

## 6. Updates, cost and descent

After the step, linearity gives the new Fock matrix without new integrals:

\[
F(D+\lambda\Delta)=F(D)+\lambda G(\Delta)=(1-\lambda)F(D)+\lambda F(D') .
\]

The energy changes by \(\lambda s+\lambda^2(s'-s)/2\). Apart from one build at the start, each iteration builds one Fock matrix, \(F(D')\). Plain iteration also needs \(F(D')\), for its next diagonalization. This is the sense in which the optimal step costs no extra Fock build.

The guaranteed descent follows case by case. For an interior step, \(\lambda(s'-s)=-s\), and

\[
E(\lambda)-E(0)=\lambda s-\frac{\lambda s}{2}=\frac{\lambda s}{2} .
\]

For a full step, \(s'\le0\) gives

\[
E(1)-E(0)=\frac{s+s'}2\le\frac s2 .
\]

Both cases satisfy \(E(\lambda)-E(0)\le\lambda s/2\).

In a finite basis the allowed set is closed and bounded, so \(E\) is bounded below and \(c\) has an upper bound, which we may replace by some \(C>0\). An interior step has \(\lambda=-s/(2c)\ge-s/(2C)\). Every iteration therefore lowers the energy by at least

\[
\min\left(\frac{-s}{2},\,\frac{s^2}{4C}\right).
\]

The total descent is finite, so \(s\to0\) as the iterations continue. If the gap stays above a fixed positive value, Section 4 gives \(\|\Delta\|\to0\), and every limit point of the densities is self-consistent.

This does not prove that the limit is the lowest minimum. The two-site model shows the difference. Equal spin densities give equal Fock matrices, so the damped iteration preserves their equality. It ends at energy 1.9500, whereas one full step from the polarized start of Section 5 already reaches \(-0.2516\). Damping cures the oscillation, but it cannot leave a start with exactly equal spin densities. This equal-spin solution is unstable to spin polarization: a spin asymmetry of order \(10^{-14}\) in the start grows, and a run with tolerance \(10^{-12}\) then ends at the polarized minimum \(-0.2537\). A spatial symmetry can also be lost when the frontier level is degenerate, since the aufbau step must then choose among equivalent orbitals.

## 7. The algorithm

1. Choose \(D\); build \(F=F(D)\) and evaluate \(E\).
2. Find the aufbau density \(D'\) of \(F\), and set \(\Delta=D'-D\), \(s=\langle F,\Delta\rangle\).
3. If \(-s\) is below the tolerance, stop, and evaluate the final energy with the projector \(D'\).
4. Build \(F'=F(D')\), set \(s'=\langle F',\Delta\rangle\), and choose \(\lambda\) by the two-case rule.
5. Replace \(E\) by \(E+\lambda s+\lambda^2(s'-s)/2\), \(D\) by \(D+\lambda\Delta\), and \(F\) by \((1-\lambda)F+\lambda F'\). Return to item 2.

The stopping test should be read together with the gap: a small slope bounds \(\|\Delta\|\) well only if \(\gamma\) is not small.

## 8. A molecule: CO

The example is Hartree-Fock for CO in the 6-31G basis, at a chosen distance of 2.1 bohr, with seven electrons of each spin. The starting density fills the lowest eigenvectors of \(h\), equally for both spins. Energies below are in hartree.

The first end slopes are \(s=-15.947937\) and \(s'=20.244785\). Since \(s'>0\), the step is interior:

\[
\lambda=\frac{-15.947937}{-15.947937-20.244785}=0.440639 .
\]

A numerical line search on directly contracted energies finds the same value to the digits shown. The energy change is

\[
\frac{\lambda s}{2}=\frac{0.440639(-15.947937)}{2}=-3.51364,
\]

which takes the energy from \(-103.51784\) to \(-107.03148\). The full Roothaan step would have raised it to \(-101.36941\).

The new density is far from idempotent. For a mixture of two projectors \(P\) and \(Q\), expanding the square gives

\[
\langle D,1-D\rangle=\lambda(1-\lambda)\left(\langle P,P\rangle+\langle Q,Q\rangle-2\langle P,Q\rangle\right)=\lambda(1-\lambda)\|\Delta\|^2 .
\]

The printed value 3.9617 implies \(\|\Delta\|^2=3.9617/(0.4406\times0.5594)\approx16.07\). With the initial gap 0.1791, the inequality of Section 4 requires \(-s\ge0.0896\times16.07\approx1.44\). The actual 15.95 satisfies it with a wide margin.

The first iterations are:

| \(k\) | \(\lambda\) | Damped \(E\) | Plain \(E\) |
|---:|---:|---:|---:|
| 0 | 0.4406 | −103.51784 | −103.51784 |
| 1 | 1 | −107.03148 | −101.36941 |
| 2 | 0.7877 | −112.50386 | −104.20532 |
| 3 | 1 | −112.59268 | −100.31225 |
| 4 | 0.5408 | −112.64451 | −104.11882 |
| 5 | 1 | −112.65557 | −100.27455 |

Each \(\lambda\) is the step taken from the damped density in its row. At \(k=1\) the slopes are \(s=-4.878\) and \(s'=-6.067\), so \(c\approx-0.59\). Negative curvature thus occurs here even with equal spin densities. Unconditional clipping would have stopped the run at \(-107.03\), more than 5 hartree above the final energy.

Plain iteration settles into a two-cycle with energies \(-100.27332\) and \(-104.11621\). Its density changes by a norm of 4.13 in one step and repeats to rounding after two. With the tolerance \(10^{-9}\) hartree on \(-s\), the damped run stops after 14 steps and 15 Fock builds, not counting the one further contraction with the integrals that gives the energy of the final projector; 11 builds bring it to within \(10^{-6}\) hartree of the reference energy.

At the end \(-s=7.5\times10^{-10}\) and \(\gamma=0.6995\), so

\[
\|\Delta\|\le\sqrt{\frac{2(7.5\times10^{-10})}{0.6995}}\approx4.6\times10^{-5} .
\]

The final energy, \(-112.666270\) hartree, agrees with a separate PySCF calculation at the same level. That level omits electron correlation and retains the error of a small basis: at the same distance the Hartree-Fock energy is \(-112.7817\) in cc-pVTZ and \(-112.7904\) in cc-pVQZ, about 0.12 hartree lower, and the final gap falls from 0.6995 to 0.687 in cc-pVQZ. The digits above characterize the iteration in 6-31G, not the molecule.

The numerical check also tests the parabola, the gap inequality and the minimizers on segments from random mixed densities. The very small mixed-Fock error printed for CO should not be read as accumulated rounding, because the last step of this run is a full step, which replaces the mixed matrix by a freshly built one. The stronger test compares the slopes used in the first eight steps of the run with slopes obtained from direct energies. In four of these steps (\(k=1,3,5,7\), each following an interior step) the slope \(s\) comes from a Fock matrix that is a true mixture.

## Computed results

```
CO: distance 2.1 bohr, 6-31G functions 18, electrons per spin 7
CO start energy -103.51783918 hartree
First step: s = -15.94793696, s' = 20.24478536 hartree
First step: c = 18.09636116 hartree, gap = 0.179095 hartree
First step: lambda formula 0.44063933, line search 0.44063935
First step: predicted energy -107.03148332 hartree
First step: direct energy -107.03148332 hartree
First step: full-step energy -101.36941498 hartree
First step: third difference 2.0e-13 hartree
First step: idempotency defect Tr(D-D^2) = 3.961651
CO table: k, damped E, s, s' (hartree), lambda, plain E (hartree)
 0 -103.51783918 -1.595e+01 2.024e+01 0.440639 -103.51783918
 1 -107.03148332 -4.878e+00 -6.067e+00 1.000000 -101.36941498
 2 -112.50386319 -2.255e-01 6.079e-02 0.787672 -104.20531767
 3 -112.59268164 -9.540e-02 -8.254e-03 1.000000 -100.31225242
 4 -112.64451075 -4.091e-02 3.474e-02 0.540790 -104.11881646
 5 -112.65557296 -1.067e-02 -1.057e-02 1.000000 -100.27454942
 6 -112.66619291 -1.165e-04 5.612e-05 0.674853 -104.11634723
 7 -112.66623221 -3.895e-05 -2.640e-05 1.000000 -100.27337919
CO damped: steps 14, Fock builds 15, full steps 7
CO damped: smallest lambda 0.440639
CO final: -s = 7.51e-10, gap = 0.699489 hartree
CO final: largest mixed-Fock error 2.0e-31 hartree
CO final aufbau energy -112.66626951 hartree
CO PySCF energy -112.66626951 hartree
CO Fock builds to stay within 1e-6 hartree: damped 11, plain not reached
CO plain: last two energies -100.27332278, -104.11620586 hartree
CO plain: last one-step density change 4.13e+00
CO plain: last two-step density change 5.38e-15
Two-site model: t = 1.0, U = 8.0, bias = 1.0 (units of t)
Two-site root: w = 0.20080361 t, site-1 population 0.90010045
Two-site plain-map slope: formula -3.940270, numerical -3.940270
Two-site plain cycle: populations 1.959315, 0.025564
Two-site plain cycle: energies 8.075776, 6.374332 t
Two-site damped: population 0.90010048, energy 1.95002508 t
Two-site damped: steps 28, first lambda 0.214462
Polarized start: staggered field 2.0 t
Polarized start: s = -0.167924, s' = -0.206294, c = -0.019185 t
Polarized start: stationary point -4.376520, naive clip 0.0, correct step 1.0
Polarized start: energy naive -0.064461, correct -0.251570 t
```
